# Is there a universal relaxation time for polar-optical phonon scattering?

## Question

I am calculating low-field electron transport in a lightly doped III-V semiconductor at room temperature, where polar-optical phonons dominate. I want a momentum relaxation time $\tau(E)$ that I can use in the mobility, in the thermal conductivity, and in Matthiessen's rule with other scatterers.

I have two candidates. One is the inverse of the total scattering rate. The other weights each collision by the fraction of forward momentum it removes. They give very different mobilities. Which one is the relaxation time, and if neither is, what goes wrong? The scattering rate itself certainly depends on energy alone.

## Answer

Neither is, in general. For one specified drive there is a response time $\phi(E)$, but its value at $E$ depends on its values at $E\pm\hbar\omega_0$. It changes when the drive or the accompanying scatterers change. Both of your candidates cut this coupling, each in its own way, and each has a limit in which it is right.

I assume a nondegenerate electron gas in an isotropic parabolic band of mass $m$, one dispersionless optical branch of energy $\hbar\omega_0$ in thermal equilibrium, unscreened Fröhlich coupling, and linear response. I use engineering units.

### The equation for the response

Let a constant force $\mathcal F$ act along $x$. Write the change of the distribution as

$$\delta f=\frac{f_0}{k_BT}\,\mathcal F\,v_x\,\phi(E),\qquad f_0\propto e^{-E/k_BT}.$$

This defines $\phi$, which has the dimension of time. The steady linearized Boltzmann equation is

$$-\frac{f_0}{k_BT}\mathcal F v_x=\sum_{\mathbf k'}\left[W(\mathbf k'\to\mathbf k)\,\delta f(\mathbf k')-W(\mathbf k\to\mathbf k')\,\delta f(\mathbf k)\right].$$

Detailed balance, $W(\mathbf k'\to\mathbf k)f_0(E')=W(\mathbf k\to\mathbf k')f_0(E)$, lets us take $f_0(E)$ out of both terms. Dividing by $-f_0\mathcal F v_x/k_BT$ gives

$$1=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\left[\phi(E)-\frac{v'_x}{v_x}\phi(E')\right].$$

$W$ depends on direction only through the angle $\gamma$ between $\mathbf k$ and $\mathbf k'$. Averaging over the azimuth about $\mathbf k$ therefore replaces $v'_x/v_x$ by $(v'/v)\cos\gamma$.

If every collision were elastic, then $E'=E$ and $v'=v$, and $\phi(E)$ would factor out:

$$\frac1{\phi(E)}=\sum_{\mathbf k'}W(1-\cos\gamma).$$

That is a true relaxation time. Here, however, $E'=E\pm\hbar\omega_0$. With $x=E/\hbar\omega_0$,

$$\boxed{1=S_0(x)\phi(x)-S_+(x)\phi(x+1)-S_-(x)\phi(x-1)}$$

$S_0$ is the total scattering rate. $S_+$ and $S_-$ are the absorption and emission rates weighted by $(v'/v)\cos\gamma$.

### The coefficients

Let $N=1/(e^{1/\theta}-1)$ with $\theta=k_BT/\hbar\omega_0$. For absorption, the squared matrix element times the crystal volume is $CN/q^2$, where

$$C=\frac{e^2\hbar\omega_0}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),\qquad q^2=k^2+k'^2-2kk'\cos\gamma.$$

For emission, $N$ becomes $N+1$. In the golden rule the energy delta function contributes $m/(\hbar^2k')$, so with $c=\cos\gamma$ the absorption rate is

$$\frac{2\pi}{\hbar}\,\frac{1}{4\pi^2}\,\frac{mk'}{\hbar^2}\,CN\int_{-1}^{1}\frac{dc}{q^2}
=\frac{CmN}{2\pi\hbar^3}\,k'\,\frac{L}{kk'},\qquad L=\ln\frac{k+k'}{|k-k'|}.$$

Put $k=k_0\sqrt x$ with $k_0=\sqrt{2m\omega_0/\hbar}$. Then $Cm/(2\pi\hbar^3k_0)=\alpha\omega_0$, where

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\sqrt{\frac{m}{2\hbar\omega_0}}.$$

For absorption $k'=k_0\sqrt{x+1}$. Since $(\sqrt{x+1}+\sqrt x)(\sqrt{x+1}-\sqrt x)=1$, the logarithm is $L_+=2\ln(\sqrt{x+1}+\sqrt x)=2\,\mathrm{asinh}\sqrt x$. Likewise $L_-=2\,\mathrm{asinh}\sqrt{x-1}$ for emission. Hence

$$S_0=\frac{\alpha\omega_0}{\sqrt x}\left[NL_++(N+1)L_-\right].$$

For the weighted rates, $2kk'c=k^2+k'^2-q^2$ gives

$$\int_{-1}^{1}\frac{c\,dc}{q^2}=\frac1{2kk'}\left[\frac{(k^2+k'^2)L}{kk'}-2\right].$$

Multiplying by $k'$ from the final states and by $v'/v=k'/k$ turns this into $[(k^2+k'^2)L-2kk']/(2k^3)$, so

$$S_+=\alpha\omega_0N\,\frac{(2x+1)L_+-2\sqrt{x(x+1)}}{2x^{3/2}},$$

$$S_-=\alpha\omega_0(N+1)\,\frac{(2x-1)L_--2\sqrt{x(x-1)}}{2x^{3/2}}.$$

All emission terms vanish for $x<1$. $S_\pm$ are positive because $1/q^2$ favours forward angles.

### What your two candidates omit

The first candidate, $1/S_0$, discards in-scattering. The second is $1/\Gamma$ with

$$\Gamma=S_0-S_+-S_-=\frac{\alpha\omega_0}{2x^{3/2}}\left\{N\left[2\sqrt{x(x+1)}-L_+\right]+(N+1)\left[L_-+2\sqrt{x(x-1)}\right]\right\}.$$

It follows from the boxed equation if $\phi(x\pm1)$ is replaced by $\phi(x)$. $\Gamma$ is a genuine quantity, the mean fractional loss of forward momentum per unit time for an electron at $E$. It is positive, since $2\sqrt{x(x+1)}=\sinh L_+>L_+$. But the steady response also depends on what happens after the electron reaches its new energy.

To see this, let $\boldsymbol\lambda(\mathbf k)$ be the mean displacement still to come for an electron that starts with velocity $\mathbf v$ and moves without a field. It flies for a mean time $1/S_0$ and then scatters:

$$\boldsymbol\lambda(\mathbf k)=\frac{\mathbf v}{S_0}+\sum_{\mathbf k'}\frac{W(\mathbf k\to\mathbf k')}{S_0}\boldsymbol\lambda(\mathbf k').$$

Inserting $\boldsymbol\lambda=\phi(E)\mathbf v$ reproduces the boxed equation. So $\phi$ measures the whole future path along the initial direction, including the later stretches at other energies. Those stretches add positive terms, hence $\phi\ge1/S_0$.

Inelasticity alone does not spoil the local time. If $W$ does not depend on $\gamma$, the average of $\cos\gamma$ vanishes, $S_\pm=0$, and $\phi=1/S_0$ even though the energy changes. The coupling needs both an energy change and some memory of direction.

### Changing the drive changes the time

A temperature gradient replaces the force by one proportional to $E-\mu_c$, where $\mu_c$ is the chemical potential. Write the right-hand side of the boxed equation as $K\phi$, so that $K\phi=1$, and define $\psi$ by $K\psi=E$. By linearity the thermal response is $\psi-\mu_c\phi$. A universal time would require $\psi=E\phi$. Test this:

$$K(E\phi)=E\,K\phi-\hbar\omega_0\left[S_+\phi(x+1)-S_-\phi(x-1)\right].$$

The first term is the desired $E$, so the bracket would have to vanish at every energy. Below the emission threshold $S_-=0$ while $S_+\phi(x+1)>0$. Hence $\psi\neq E\phi$, and no universal time exists in this model.

The two responses are still related. Define the transport average

$$\langle g\rangle=\frac{\int_0^\infty x^{3/2}e^{-x/\theta}g\,dx}{\int_0^\infty x^{3/2}e^{-x/\theta}dx}.$$

With the weight $w=x^{3/2}e^{-x/\theta}$, the formulas above and $N=(N+1)e^{-1/\theta}$ give $w(x)S_+(x)=w(x+1)S_-(x+1)$. $K$ is therefore symmetric under the average, and

$$\langle\psi\rangle=\langle\psi K\phi\rangle=\langle\phi K\psi\rangle=\langle E\phi\rangle,$$

which is Onsager symmetry.

### Mobility and Lorenz number

The drift velocity is the $f_0$ average of $\mathcal Fv_x^2\phi/k_BT$. Isotropy gives $v_x^2\to2E/3m$, the density of states supplies $\sqrt x$, and $\int x^{3/2}e^{-x/\theta}dx=\tfrac32\theta\int x^{1/2}e^{-x/\theta}dx$. The factors combine to

$$\mu=\frac em\langle\phi\rangle.$$

For electronic heat conduction, combine an electrochemical force $\mathcal F$ with a gradient $G=-\nabla T/T$. The particle flux is

$$J=\frac nm\left[\mathcal F\langle\phi\rangle+G\langle\psi-\mu_c\phi\rangle\right].$$

Setting $J=0$ fixes $\mathcal F=-G(\langle\psi\rangle/\langle\phi\rangle-\mu_c)$. In the energy flux $(n/m)[\mathcal F\langle E\phi\rangle+G\langle E(\psi-\mu_c\phi)\rangle]$ the terms with $\mu_c$ then cancel. Using Onsager symmetry and $\sigma=ne^2\langle\phi\rangle/m$,

$$\frac{\kappa_e}{\sigma T}=\frac1{e^2T^2}\left[\frac{\langle E\psi\rangle}{\langle\phi\rangle}-\left(\frac{\langle E\phi\rangle}{\langle\phi\rangle}\right)^2\right].$$

### Numbers at 300 K

Take rough values typical of lightly doped GaAs: $m=0.067\,m_e$, $\hbar\omega_0=36$ meV, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$ and $n=10^{15}$ cm$^{-3}$. They give $\alpha=0.0716$, $\theta=0.718$, $N=0.331$ and $\alpha\omega_0=3.91$ ps$^{-1}$. Solving the ladder of coupled energies gives, in femtoseconds:

| $E$ (meV) | $\phi$ | $1/S_0$ | $1/\Gamma$ | $\psi/E$ |
|---:|---:|---:|---:|---:|
| 9.0 | 574 | 401 | 1241 | 1285 |
| 18.0 | 604 | 415 | 1316 | 929 |
| 32.4 | 665 | 434 | 1425 | 844 |
| 39.6 | 277 | 187 | 279 | 319 |
| 54.0 | 277 | 129 | 202 | 250 |
| 90.0 | 247 | 113 | 224 | 215 |

At 18 meV, $S_0=2.410$ and $S_+=1.651$ ps$^{-1}$, and the next rung, 54 meV, has $\phi=0.277$ ps. The equation can be checked by hand:

$$\phi=\frac{1+1.651\times0.277}{2.410}\ \text{ps}=0.605\ \text{ps}.$$

The momentum-loss time $1/\Gamma$ is 2.2 times too long here because it credits the electron, after absorption, with the long $\phi$ of its old energy. At 54 meV it is 27% too short: emission returns electrons to 18 meV, where $\phi$ is longer, and the local formula misses that gain.

A simulated random walk of scattering events, with no field, gives $606\pm4$ fs at 18 meV and $279\pm2$ fs at 54 meV (standard errors), in agreement with the ladder. With the same energy jumps but randomized directions, the 18 meV value becomes $418\pm3$ fs, against $1/S_0=415$ fs.

The polar-only mobility is 9700 cm$^2$/Vs, or 0.97 m$^2$/Vs; the random walk gives $9640\pm70$ cm$^2$/Vs. Using $1/S_0$ gives 5470 and using $1/\Gamma$ gives 14060 cm$^2$/Vs, which are 44% too low and 45% too high relative to the ladder result.

The column $\psi/E$ shows the dependence on the drive, but the zero of energy matters when reading it. The response time for the full thermal drive is

$$\frac{\psi-\mu_c\phi}{E-\mu_c}=\phi+\frac{\psi-E\phi}{E-\mu_c}.$$

Here $n/N_c=0.0023$, with $N_c$ the effective density of states, so $\mu_c=k_BT\ln(n/N_c)\approx-157$ meV. At 18 meV the correction is $18(929-604)/175\approx33$ fs, about 6% of $\phi$. The large $|\mu_c|$ hides the difference. In the Lorenz number $\mu_c$ has cancelled: the correct value is $1.84\,(k_B/e)^2$, whereas using $\phi$ for both drives gives $2.41\,(k_B/e)^2$, 31% too high. Your two candidates, each used for both drives, give $2.02$ ($1/S_0$) and $2.01\,(k_B/e)^2$ ($1/\Gamma$), about 10% too high.

### Adding another scatterer

An elastic process with momentum-loss rate $g$ adds $g\phi$ to the right-hand side of the boxed equation. Suppose you then infer a polar rate by subtraction, $1/\phi_{\rm tot}-g$. For a large, energy-independent $g$, try $\phi_{\rm tot}=1/g-a/g^2$:

$$1=1+\frac{S_0-a-S_+-S_-}{g}+O(g^{-2}),$$

so $a=\Gamma$ and the inferred rate tends to $\Gamma$. At $g=0$ it is $1/\phi$. At 18 meV it runs from 1.655 ps$^{-1}$ at $g=0$, through 1.349 at $g=3.9$ ps$^{-1}$, to 0.760 for very large $g$. The polar coupling is the same throughout. Matthiessen's rule thus fails at a single energy, before any averaging. How much this matters depends on the size of $g$. For the weak acoustic and impurity scattering of the example sample (last section), adding inverse mobilities gives 8740 cm$^2$/Vs against 8600 from the full equation, an error of only 1.6%.

### When a local time is adequate

**High temperature and energy.** If $\hbar\omega_0\ll k_BT$ and $\hbar\omega_0\ll E$, then $\phi$ varies little over one phonon energy, and $\phi\approx1/\Gamma$. At $k_BT=20\hbar\omega_0$ and $E=20.3\hbar\omega_0$ the two agree to 0.04%. This is a mathematical limit of the model, not a usable temperature for the example.

**Low temperature.** If $k_BT\ll\hbar\omega_0$, a thermal electron absorbs a phonon and almost at once emits one. Apart from exponentially small terms, $\phi(x+1)=S_-(x+1)\phi(x)/S_0(x+1)$, so

$$\phi(x)\approx\left[S_0(x)-\frac{S_+(x)S_-(x+1)}{S_0(x+1)}\right]^{-1}.$$

For small $x$, $S_0\approx2\alpha\omega_0N(1-x/6)$ and $S_+\approx\tfrac43\alpha\omega_0N$. In the emission back to $k\ll k'$, the factor $1/q^2\propto1+2(k/k')\cos\gamma$ gives a mean cosine of $2k/3k'$; times the speed ratio $k/k'$, this makes $S_-(x+1)/S_0(x+1)\approx2x/3$. Therefore

$$\phi\approx\frac{1}{2\alpha\omega_0N}\left[1+\frac x6+\frac{4x}9\right],\qquad
\langle\phi\rangle\approx\frac{1+\frac{55}{36}\theta}{2\alpha\omega_0N},$$

since $\langle x\rangle=\tfrac52\theta$. To leading order $1/S_0$ is correct. By contrast $\Gamma\to\tfrac23\alpha\omega_0N$, so the momentum-loss time is three times too long. On average the absorption keeps two thirds of the forward momentum, and the emission that follows destroys nearly all of what was kept.

The example lies between these limits. From 100 K to 400 K, with the other parameters fixed, the mobility from $1/S_0$ falls from 0.82 to 0.50 of the ladder value, while that from $1/\Gamma$ falls from about 2.6 to 1.2 times it.

### How far the model is from a real sample

The room-temperature mobility of pure GaAs is roughly 8000 to 9000 cm$^2$/Vs, so the polar-only result is of the right size but somewhat high. Two omissions can each lower it, as these separate estimates show. Acoustic phonons (rough deformation potential 8 eV, elastic constant 140 GPa) and $10^{15}$ cm$^{-3}$ ionized impurities together lower it to 8600 cm$^2$/Vs. A nonparabolicity of 0.64 eV$^{-1}$, taken alone and with unit Bloch overlap, lowers it to 8570 cm$^2$/Vs. Unit overlap overstates the polar scattering in a nonparabolic band, so the actual reduction is smaller. At this density the plasma energy is 1.4 meV, far below 36 meV, which supports neglecting screening, and the upper-valley population is about $3\times10^{-4}$ of the central one.

A transistor channel can break several of the assumptions: linear response, nondegeneracy and the neglect of screening. An energy balance with a heated Maxwellian puts 10% carrier heating near 1 kV/cm, whereas 1 V across 100 nm is 100 kV/cm; a low-field mobility does not describe that transport. At $10^{18}$ cm$^{-3}$, scaling the numbers above gives $n/N_c\approx2.3$ and a plasma energy near 43 meV, so degeneracy and dynamic screening must be included. I have not calculated their effect on the mobility.

For your calculation, solve the ladder once with source 1 and once with source $E$, and put all scatterers into the same equation before solving. The full set of values is in the numerical output below.

## Calculated quantities

```
inputs: m = 0.067 m_e, hw = 36.0 meV, T = 300.0 K
inputs: eps_inf = 10.9, eps_s = 12.9, n = 1.0e+15 cm^-3
inputs: nonparabolicity 0.64 /eV, deformation 8.0 eV
inputs: elastic constant 140 GPa
inputs: upper valley 0.29 eV up, DOS mass 0.56 m_e
alpha = 0.0716, kT/hw = 0.7181, N = 0.3306
alpha*w = 3.915 /ps
ladder rates S0, Sup, Sdown in 1/ps:
  E/hw = 0.5: 2.410, 1.651, 0.000
  E/hw = 1.5: 7.781, 1.543, 1.279
  E/hw = 2.5: 8.826, 1.465, 2.886
E (meV): phi, 1/S0, 1/(S0-Sup-Sdown), psi/E, all in fs
    9.0: 574, 401, 1241, 1285
   18.0: 604, 415, 1316, 929
   32.4: 665, 434, 1425, 844
   39.6: 277, 187, 279, 319
   54.0: 277, 129, 202, 250
   90.0: 247, 113, 224, 215
random walk E/hw = 0.5: 605.9 +- 3.8 fs, ladder 604.4 fs
random walk E/hw = 1.5: 278.8 +- 2.2 fs, ladder 276.7 fs
isotropic control E/hw = 0.5: 417.7 +- 2.5 fs, 1/S0 414.9 fs
polar-only mobility, ladder: 9702 cm2/Vs = 0.9702 m2/Vs
  random walk: 9642 +- 71 cm2/Vs
  with 1/S0: 5467 cm2/Vs
  with momentum-loss time: 14062 cm2/Vs
  Kohler lower bound: 7728 cm2/Vs
Onsager ratio minus 1: 0.0e+00
Lorenz number in (kB/e)^2:
  true 1.836, phi used for both drives 2.407
  1/S0 2.021, momentum-loss time 2.014
inferred polar rate at E/hw = 0.5 with elastic partner rate g:
  g = 0 /ps: 1.655 /ps
  g = 3.915 /ps: 1.349 /ps
  g = 3.915e+04 /ps: 0.760 /ps
T (K): mobility cm2/Vs; ratios to it of 1/S0 and momentum-loss results
  100: 243997; 0.820, 2.585
  200: 22584; 0.665, 1.924
  300: 9702; 0.563, 1.449
  400: 6498; 0.498, 1.225
kT/hw = 0.01: <phi>*2*alpha*w*N = 1.0151; ratios 0.989, 2.977
kT/hw = 20, E/hw = 20.3: momentum-loss time/phi = 1.0004
with acoustic 8897, with impurities 9359 cm2/Vs
with both 8602, Matthiessen sum 8741 cm2/Vs
nonparabolic band, unit overlap: 8566 cm2/Vs
n/Nc = 2.30e-03, plasma energy = 1.37 meV
upper-valley/central population = 3.2e-04
hbar*<S0>/kT = 0.164, polaron mass shift alpha/6 = 0.0119
field for 10% carrier heating: 1.068 kV/cm
```
